Interface Phonon Energies of a Semiconductor Touching a Two-Resonance Dielectric

Let a semiconductor with constant relative permittivity ε_s fill the half-space z < 0, and let a polar dielectric with a single transverse optical resonance fill z > 0. The ions of the dielectric carry a polarization P that oscillates at angular frequency ω₁ when no macroscopic field acts, and that a field E drives according to

d²P/dt² = −ω₁² P + ε_v f₁ ω₁² E.

Here ε_v is the vacuum permittivity and f₁ > 0 is a pure number. For a time dependence exp(−iωt) the left side is −ω²P, so P = ε_v f₁ ω₁² E/(ω₁² − ω²). The electrons respond instantly and supply a constant ε∞. It is convenient to use squared energies, x = (ħω)² and x₁ = (ħω₁)², so that

ε_ox(x) = ε∞ + f₁ x₁/(x₁ − x).

At x = 0 the ions add f₁ to the permittivity. Just above x₁ they respond out of phase with the field, and ε_ox is large and negative.

An interface mode is an electric field that sustains itself without external charge and fades away on both sides of the interface. Let its wave vector q > 0 along the interface be large enough for retardation to be neglected, so that E = −∇φ. Within each medium div D = 0 gives ε∇²φ = 0. If ε ≠ 0, then ∇²φ = 0, and the solution that decays on both sides and is continuous at z = 0 is

φ = A exp(iqx′ − q|z|),

where x′ is the coordinate along the interface. The normal displacement is D_z = −ε_v ε ∂φ/∂z. At z = 0 it equals +ε_v ε_ox qA on the dielectric side and −ε_v ε_s qA on the semiconductor side. With no free charge at the interface the two must agree, and since qA ≠ 0,

ε_s + ε_ox(x) = 0.

The wave vector has dropped out, because a single sharp boundary offers no length with which to compare 1/q. With S = ε_s + ε∞ the condition reads S(x₁ − x) + f₁x₁ = 0, so

x = x₁(1 + f₁/S).

The mode lies above the transverse energy because the field of the interface charge adds to the restoring force on the ions. A larger ε_s screens that field and lowers the mode. For an electron in the channel this is a remote scatterer: the vibration takes place in the dielectric, but its potential reaches a depth of about 1/q into the semiconductor.

Now let the dielectric have two resonances, with x₁ < x₂:

ε_ox(x) = ε∞ + f₁x₁/(x₁ − x) + f₂x₂/(x₂ − x).

The strengths follow from three plateau values. At x = 0 both resonances contribute in full, so the static permittivity is ε₀ = ε∞ + f₁ + f₂. If the resonances are far apart, then between them the first has died out while the second is still nearly static, which defines the middle value ε_i = ε∞ + f₂. Hence

f₂ = ε_i − ε∞,  f₁ = ε₀ − ε_i.

The argument for the potential did not depend on the form of ε_ox, so the condition is again that the dielectric sum vanishes:

S + f₁x₁/(x₁ − x) + f₂x₂/(x₂ − x) = 0.

Multiplication by (x₁ − x)(x₂ − x) turns it into P(x) = 0, with

P(x) = S(x₁ − x)(x₂ − x) + f₁x₁(x₂ − x) + f₂x₂(x₁ − x).

Multiplying by a factor that can vanish may introduce false roots at x₁ or x₂. It does not do so here, since

P(x₁) = f₁x₁(x₂ − x₁) > 0,
P(x₂) = −f₂x₂(x₂ − x₁) < 0.

These signs also locate the roots. P changes sign between x₁ and x₂, and again above x₂, because for large x it behaves as Sx² > 0. A quadratic has no further roots, so there are two interface modes: x₋ between the transverse energies and x₊ above both.

To solve for them, expand the products. The terms in x² give S. The terms in x give −S(x₁ + x₂) − f₁x₁ − f₂x₂. The constant terms give Sx₁x₂ + f₁x₁x₂ + f₂x₁x₂. Thus

Sx² − [S(x₁ + x₂) + f₁x₁ + f₂x₂] x + x₁x₂(S + f₁ + f₂) = 0.

Divide by S and introduce the squared energies that each resonance would have at the interface if it were alone,

u₁ = x₁(1 + f₁/S),  u₂ = x₂(1 + f₂/S).

The coefficient of −x becomes u₁ + u₂. For the constant term, note that

u₁u₂ = x₁x₂(1 + f₁/S + f₂/S + f₁f₂/S²),

which exceeds the required x₁x₂(1 + f₁/S + f₂/S) by c², where

c = √(f₁f₂x₁x₂)/S.

The equation is therefore x² − (u₁ + u₂)x + u₁u₂ − c² = 0. Under the square root of its solution stands

[(u₁ + u₂)/2]² − u₁u₂ + c² = [(u₁ − u₂)/2]² + c²,

and the mode energies are ħω± = √x±, with

x± = (u₁ + u₂)/2 ± √{[(u₁ − u₂)/2]² + c²}.

This has the form of two coupled oscillators, and the coupling can be traced to the field. Let P₁, P₂ and E be the amplitudes just inside the dielectric, with the polarizations in units of ε_v. Since P_j = f_jx_jE/(x_j − x), the dielectric sum times E reads SE + P₁ + P₂ = 0, so E = −(P₁ + P₂)/S. The equation of motion xP_j = x_jP_j − f_jx_jE then becomes

xP_j = x_jP_j + (f_jx_j/S)(P₁ + P₂).

Setting P_j = √(f_jx_j) p_j makes the coupling symmetric:

x p₁ = u₁p₁ + c p₂,
x p₂ = c p₁ + u₂p₂.

Each resonance feels the interface field created by the other. The coupling pushes the levels apart, so x₋ lies below both u₁ and u₂, and x₊ above both.

A limiting case shows what the coupling does. Let x₂ approach x₁ = a. Then u₁ − u₂ = a(f₁ − f₂)/S and c = a√(f₁f₂)/S, and since (f₁ − f₂)² + 4f₁f₂ = (f₁ + f₂)², the square root equals a(f₁ + f₂)/(2S). The roots are

x₋ = a,  x₊ = a(1 + (f₁ + f₂)/S).

In the upper mode the two resonances act as one with the combined strength. In the lower one P₁ + P₂ = 0, so E = 0: the polarizations cancel, and the mode has no potential with which to scatter an electron. Two nearby resonances therefore need not be equally strong scatterers, a fact that the energies alone do not reveal.

In the opposite limit, x₁ ≪ x₂, each resonance sees the other on a plateau. At the lower mode the upper resonance is nearly static and adds f₂ to S; at the upper mode the lower resonance has died out. Since S + f₂ = ε_s + ε_i and S + f₁ + f₂ = ε_s + ε₀, the single-resonance formula gives

x₋ ≈ x₁(ε_s + ε₀)/(ε_s + ε_i),  x₊ ≈ x₂(ε_s + ε_i)/(ε_s + ε∞).

The second of these is u₂ itself. The signs of the errors are known. For 0 < x < x₂ the upper resonance contributes f₂x₂/(x₂ − x), which is more than f₂. The condition for the lower mode, f₁x₁/(x₋ − x₁) = S + f₂x₂/(x₂ − x₋), then gives x₋ − x₁ < f₁x₁/(S + f₂), so the first estimate is too high. The product of the true roots is the constant term of the quadratic divided by S,

x₋x₊/(x₁x₂) = (ε_s + ε₀)/(ε_s + ε∞),

and the two estimates have the same product. The second estimate is therefore too low.

The longitudinal bulk modes of the dielectric satisfy ε_ox = 0. This is the case ε = 0, which the argument for the potential left out, but algebraically it is the same quadratic with ε_s = 0. Their place relative to the interface modes follows from the slope

dε_ox/dx = f₁x₁/(x₁ − x)² + f₂x₂/(x₂ − x)² > 0.

On each branch above a pole ε_ox rises from −∞, reaches −ε_s at the interface mode, and reaches zero later, at the longitudinal mode. With TO, SO and LO for the transverse, interface and longitudinal energies,

TO₁ < SO₁ < LO₁ < TO₂ < SO₂ < LO₂.

The same slope shows that a larger ε_s lowers both interface modes, which tend to the transverse energies as ε_s → ∞.

Take silicon touching hafnium dioxide, the channel and gate insulator of many transistors. Silicon suits a constant ε_s: its two atoms per cell are identical, so its lattice vibrations carry no first-order dipole, and its gap of roughly 1.1 eV lies far above the energies in question. The parameters are rough typical values: ε_s = 11.7; ε₀ = 22, ε_i = 6.6 and ε∞ = 5.0; transverse energies 12 and 48 meV. Here ε_i serves only to divide the strength between the resonances, which are not far enough apart for the permittivity to level off between them. With these values f₁ = 15.4, f₂ = 1.6, S = 16.7, x₁ = 144 meV² and x₂ = 2304 meV², and

u₁ = 144(1 + 15.4/16.7) = 276.8 meV²,
u₂ = 2304(1 + 1.6/16.7) = 2524.7 meV²,
c = √(15.4 · 1.6 · 144 · 2304)/16.7 = 171.2 meV².

The mean of u₁ and u₂ is 1400.77 meV² and half their difference is 1123.98 meV². The square root is √(1123.98² + 171.2²) = 1136.94 meV², so

x₋ = 263.8 meV²,  ħω₋ = 16.2 meV (131 cm⁻¹),
x₊ = 2537.7 meV²,  ħω₊ = 50.4 meV (406 cm⁻¹).

The longitudinal energies are 21.5 and 56.3 meV, in the order derived. Without coupling the interface modes would lie at 16.64 and 50.25 meV; the coupling moves them to 16.24 and 50.38 meV. The plateau estimates, 16.28 and 50.25 meV, err in the predicted directions by about 0.3% of the mode energy or less.

At 300 K, where kT = 25.9 meV, the Bose occupations 1/(exp(ħω/kT) − 1) are 1.14 for the lower mode and 0.17 for the upper. The lower mode thus offers far more quanta for absorption, and an electron with energy kT can emit a quantum of the lower mode but not of the upper. How strongly each mode scatters also depends on its coupling to the electron, which is not computed here.

The result was tested by a route that does not assume the interface condition. Each half-space was given a depth of 12/q and divided into 60 cells, with a grounded plane at each outer end. Every dielectric cell carried its two polarization oscillators, the potential was eliminated through Poisson's equation, and the matrix of the coupled oscillators was diagonalized. Bulk modes then appear as highly degenerate levels, because many patterns share each TO or LO energy. The nondegenerate levels were 16.243 and 50.376 meV, both at q = 0.359 nm⁻¹ and at 0.050 nm⁻¹, in agreement with the formula. The closed form, the product rule, the ordering and the signs of the estimate errors also held against a direct search for zeros of the dielectric sum in 200 random parameter sets, with ε_s from 2 to 17, ε∞ from 1.5 to 6, strengths from 0.3 to 20, lower TO energies from 10 to 50 meV and TO energy ratios from 1.1 to 4.

A real gate stack has more layers, and several of them only change the ε_s that the dielectric sees. Consider first an ideal metal gate at z = t. It forces φ = 0 there, so the potential in the dielectric is proportional to sinh q(t − z), and −∂φ/∂z at the interface is q coth(qt) times φ instead of q times φ. The condition ε_s + ε_ox coth(qt) = 0, multiplied by tanh(qt), becomes

ε_s tanh(qt) + ε_ox = 0.

The old solution holds with ε_s replaced by ε_s tanh(qt), and the modes now depend on q. A representative wave vector is that of an electron with energy kT, q = √(2mkT)/ħ = 0.359 nm⁻¹ for m = 0.19 electron masses. With t = 3 nm the effective ε_s is 9.27, and the modes rise to 16.8 and 50.8 meV.

Next, let a layer of thickness d and constant permittivity ε_l, such as the thin silicon dioxide usually found under hafnium dioxide, separate the two materials, with no gate nearby. In the layer φ is proportional to cosh qz + b sinh qz. Continuity of D_z at the silicon surface requires ε_s = ε_l b. At z = d, with T = tanh(qd), the ratio ε_l(∂φ/∂z)/(qφ) takes over the role of ε_s:

ε_eff = ε_l(T + b)/(1 + bT) = ε_l(ε_s + ε_lT)/(ε_l + ε_sT).

For d = 0.7 nm, ε_l = 3.9 and the same q this gives 7.28 and modes at 17.4 and 51.3 meV. The estimate is crude, especially for the upper mode, because silicon dioxide has a polar resonance of its own at roughly 55 meV, so that its permittivity near 50 meV is not the static one.

An operating transistor also breaks the assumption that there are no mobile carriers. Place n electrons per unit area in a sheet at the interface. If they follow the potential as in equilibrium, and if it varies slowly over an electron wavelength, their charge density is −e²(dn/dμ)φ, where μ is the chemical potential. The jump of D_z, which is ε_v(ε_s + ε_ox)qφ, must equal this charge, so

ε_s + e²(dn/dμ)/(ε_v q) + ε_ox = 0.

Static screening thus adds to ε_s and lowers both modes. For one subband with two valleys and two spins, as for the lowest subband at a (100) silicon surface, the density of states is g = 2m/(πħ²) and n = gkT ln(1 + exp(μ/kT)). Differentiation gives dn/dμ = g exp(μ/kT)/(1 + exp(μ/kT)), and since 1 + exp(μ/kT) = exp(n/gkT),

dn/dμ = g[1 − exp(−n/gkT)].

At the thermal wave vector and 300 K, a density of 10¹¹ cm⁻² adds 1.93 to ε_s and moves the modes to 15.9 and 50.1 meV. The potential does not vary slowly at this wave vector, so the value 1.93 somewhat overstates the screening. A density of 10¹³ cm⁻², typical of a strongly inverted channel, adds 73 and brings them to 13.0 and 48.4 meV, close to the transverse energies. At this density and 300 K roughly 15 to 30% of the electrons in an inversion layer occupy higher subbands, so the one-subband value is only indicative.

In the opposite limit the electrons are too slow to cross a wavelength during a period and respond by inertia. Their displacement polarization per unit area is −ne²E/(mω²), with E = −iqφ along the sheet. The resulting charge density, −iq times this polarization, is +ne²q²φ/(mω²), opposite in sign to static screening. Dividing by ε_v qφ gives

ε_s + ε_ox − G/x = 0,  G = ħ²ne²q/(ε_v m).

Multiplication by x(x₁ − x)(x₂ − x) gives the cubic xP(x) − G(x₁ − x)(x₂ − x) = 0: the plasma oscillation of the sheet has become a third mode. At q = 0.050 nm⁻¹ and 10¹¹ cm⁻² the modes lie at 3.2, 16.5 and 50.4 meV, so the two phonon modes are hardly disturbed. At 10¹³ cm⁻² they lie at 11.6, 41.2 and 56.0 meV, and in this limit none remains within 4 meV of the original pair; the lowest value is not reliable, as shown next.

Which limit applies depends on how ħω compares with ħqv, where v is a typical electron speed. For the thermal speed √(2kT/m), ħqv is 51.7 meV at the thermal wave vector. Static screening is thus a fair guide for the energy of the lower mode there but not for the upper at low density. When ħω is below or comparable to ħqv, the electrons can also absorb energy from the modes (Landau damping), which neither limit describes. At q = 0.050 nm⁻¹ it is 7.2 meV, and with the zero-temperature Fermi speed at 10¹³ cm⁻² it is 11.2 meV; the inertial limit therefore fails for the lowest mode at both densities. Real carriers also sit somewhat below the interface, where the potential is weaker by exp(−q|z|), so the sheet overstates their coupling to the interface modes. With static screening at high density and the thermal wave vector the difference is large: if the static sheet of 10¹³ cm⁻² is placed 1 nm inside the silicon, the interlayer formula, with silicon as the layer, gives an effective ε_s of about 25 instead of 85 at the thermal wave vector, and the modes lie at 14.6 and 49.3 meV instead of 13.0 and 48.4 meV. Even so, at 10¹³ cm⁻² both estimates move the highest mode away from its carrier-free 50.4 meV, and in opposite directions: to 48.4 meV with static screening at the thermal wave vector, and to 56.0 meV with the inertial response at q = 0.050 nm⁻¹. At 10¹¹ cm⁻², by contrast, the same two estimates, each at its own wave vector, leave the two phonon energies within 0.4 meV of the two-mode formula. This does not carry over to every wave vector, because the static term grows as 1/q and the inertial term as q. Strong inversion calls for the full dynamic response of the electrons.

A polar channel breaks the assumption of constant ε_s in another way. Its permittivity gains a term f₃x₃/(x₃ − x), and with S now the sum of both high-frequency permittivities, the dielectric sum leads to

(x₃ − x)P(x) + f₃x₃(x₁ − x)(x₂ − x) = 0.

For GaAs take the rough values 10.9 for the high-frequency permittivity and 33 and 36 meV for the TO and LO energies. Setting the bulk permittivity to zero at the LO energy fixes f₃ = 10.9(36²/33² − 1). Against the same hafnium dioxide the modes are 15.9, 34.9 and 50.8 meV. The middle one belongs mainly to the semiconductor's resonance: it lies between LO₁ and TO₂ of the dielectric, where ε_ox is positive, so the permittivity of GaAs must be negative, which happens between its own TO and LO energies.

Two further corrections are damping and retardation. If both polarizations are damped at the same rate, with γ the damping rate times ħ, then x in each denominator is replaced by (ħω)² + iγħω. The quadratic is unchanged in this new variable, so (ħω)² + iγħω = x±, and

ħω = −iγ/2 + √(x± − γ²/4).

For a chosen γ = 5 meV the real parts are 16.0 and 50.3 meV. Retardation changes the decay constant in each medium from q to √(q² − εω²/c²), where c now denotes the speed of light and not the coupling. At the mode |ε| equals ε_s on both sides, so the relative change is governed by ε_s(ω/cq)², which is 5.9 × 10⁻⁶ for the upper mode at the thermal wave vector. It matters only when q is within a few times √ε_s ω/c; at three times this value the modes drop by 0.2 to 0.3 meV.

The material parameters set the final accuracy. Hafnium dioxide films have more than two polar vibrations, and their permittivity depends on crystal phase and deposition. Lowering ε₀ from 22 to 18 with everything else held fixed shifts the modes to 15.3 and 50.3 meV. Each mode moves almost in proportion to its own transverse energy: a lower transverse energy of 10 or 15 meV instead of 12 puts the lower mode at 13.5 or 20.3 meV. The values of about 16 and 50 meV for the thick, carrier-free stack therefore hold only for the assumed transverse energies of 12 and 48 meV; the further decimals, here and in the numerical output, serve to compare formulas, not to describe a particular film.

Calculated quantities

```
Si permittivity: 11.70
HfO2 permittivity static, middle, high: 22.00, 6.60, 5.00
TO energies: 12.00, 48.00 meV
strengths f1, f2: 15.40, 1.60
S = eps_s + eps_inf: 16.70
quadratic: coefficient of x^2: 16.70
quadratic: minus coefficient of x: 46785.6 meV^2
quadratic: constant term: 11180851 meV^4
u1, u2: 276.8, 2524.7 meV^2
coupling sqrt(f1 f2 x1 x2)/S: 171.2 meV^2
roots x-, x+: 263.8, 2537.7 meV^2
SO energies: 16.243, 50.376 meV
SO wavenumbers: 131.0, 406.3 cm^-1
LO energies: 21.47, 56.28 meV
HfO2 permittivity at SO energies: -11.7000, -11.7000
product ratio x-x+/(x1x2): 2.0180
sqrt(u1), sqrt(u2): 16.637, 50.247 meV
separated-resonance estimates: 16.284, 50.247 meV
thermal wave vector at 300 K: 0.359 nm^-1
small wave vector: 0.050 nm^-1
grid SO energies, thermal q: 16.243, 50.376 meV
grid SO energies, small q: 16.243, 50.376 meV
random parameter sets passed: 200
kT at 300 K: 25.85 meV
thermal occupations at 300 K: 1.144, 0.166
gate at oxide thickness: 3.0 nm
gate: effective eps_s: 9.27
gate: SO energies: 16.79, 50.79 meV
interlayer thickness: 0.7 nm
interlayer permittivity: 3.9
interlayer: effective eps_s: 7.28
interlayer: SO energies: 17.35, 51.26 meV
carrier density: 1e+11 cm^-2
  static screening adds to eps_s: 1.93
  static limit, thermal q, modes: 15.89, 50.12 meV
  cold limit, small q, modes: 3.22, 16.52, 50.40 meV
carrier density: 1e+13 cm^-2
  static screening adds to eps_s: 73.00
  static limit, thermal q, modes: 12.97, 48.43 meV
  cold limit, small q, modes: 11.62, 41.21, 56.04 meV
hbar q v, thermal v, thermal q: 51.70 meV
hbar q v, thermal v, small q: 7.20 meV
hbar q v, Fermi v at 1e13 cm^-2, small q: 11.24 meV
GaAs high-frequency permittivity: 10.9
GaAs TO, LO energies: 33.00, 36.00 meV
GaAs/HfO2 interface modes: 15.90, 34.93, 50.77 meV
damping gamma: 5.00 meV
damped SO energies, real part: 16.05, 50.31 meV
alternative HfO2 static permittivity: 18.0
SO energies with that value: 15.26, 50.34 meV
retardation parameter eps_s (w/cq)^2, upper mode: 5.9e-06
```
